# Equivalent oxide thickness of a linearly graded dielectric layer: a program that tests the result

```python
# Result under test: a layer of thickness t whose relative permittivity k
# rises linearly from k0 to k1 has the equivalent oxide thickness
#     EOT = k_ox * integral(dx/k) = k_ox * t * ln(k1/k0) / (k1 - k0).
# u = x/t is the reduced depth, D the displacement, V the layer voltage,
# Q the charge per area, E1 the lowest subband energy in silicon and
# EF the filling energy above E1. Lengths are in nm unless noted.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import ai_zeros

k_ox, k0, k1, t, V = 3.9, 3.9, 20.0, 1.0, 0.3


def k_linear(u):
    return k0 + (k1 - k0) * u


log_ratio = np.log(k1 / k0)
eot = k_ox * t * log_ratio / (k1 - k0)
k_eff = (k1 - k0) / log_ratio
k_mean = (k0 + k1) / 2
eot_mean = k_ox * t / k_mean


# Spectral solution of k V'' + k' V' = 0 with V(0) = 0 and V(1) = 1
def solve_potential(k_start, k_end, n=40):
    s = np.cos(np.pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2
    c *= (-1.0) ** np.arange(n + 1)
    ds = s[:, None] - s[None, :] + np.eye(n + 1)
    d = np.outer(c, 1 / c) / ds
    d -= np.diag(d.sum(axis=1))
    d *= -2
    u = (1 - s) / 2
    k = k_start + (k_end - k_start) * u
    operator = k[:, None] * (d @ d) + (k_end - k_start) * d
    rhs = np.zeros(n + 1)
    operator[0] = 0
    operator[0, 0] = 1
    operator[-1] = 0
    operator[-1, -1] = 1
    rhs[-1] = 1
    potential = np.linalg.solve(operator, rhs)
    return u, k, potential, d @ potential


u, k, potential, slope = solve_potential(k0, k1)
displacement = k * slope
assert np.ptp(displacement) < 1e-7 * displacement.mean()
eot_solver = k_ox * t / displacement.mean()
assert abs(eot_solver - eot) < 1e-8
assert np.allclose(potential, np.log(k / k0) / log_ratio, atol=1e-8)
u_half = (np.sqrt(k0 * k1) - k0) / (k1 - k0)
order = np.argsort(u)
u_dense = np.linspace(0, 1, 20001)
v_dense = np.polynomial.Chebyshev.fit(
    u[order], potential[order], 30)(u_dense)
assert abs(np.interp(0.5, v_dense, u_dense) - u_half) < 1e-6

# Reversed grading: same EOT, peak field at the other face
u_r, k_r, pot_r, slope_r = solve_potential(k1, k0)
assert abs(k_ox * t / (k_r * slope_r).mean() - eot) < 1e-8
assert u[np.argmax(slope)] < 1e-12 and u_r[np.argmax(slope_r)] > 1 - 1e-12

# Quadrature, sum over thin uniform layers, and nearly uniform limit
eot_quad = k_ox * t * quad(lambda y: 1 / k_linear(y), 0, 1)[0]
assert abs(eot_quad - eot) < 1e-10


def eot_steps(n):
    centres = (np.arange(n) + 0.5) / n
    return k_ox * np.sum((t / n) / k_linear(centres))


assert abs(eot_steps(2000) - eot) < 1e-6
k_near = k0 * 1.0001
eot_near = k_ox * t * np.log(k_near / k0) / (k_near - k0)
assert abs(eot_near - k_ox * t / k0) < 1e-4
assert round(eot, 2) == 0.40 and eot_mean < eot_solver


# Bowed profiles: k changed by 'bow' at mid-layer, end values kept
def eot_bowed(bow):
    return k_ox * t * quad(
        lambda y: 1 / (k_linear(y) + 4 * bow * y * (1 - y)), 0, 1)[0]


# Capacitance, charge and fields at the chosen voltage
cap = sc.epsilon_0 * k_ox / (eot * 1e-9)          # F/m2
Q = cap * V                                       # C/m2
field_low = Q / (sc.epsilon_0 * k0) * 1e-8        # MV/cm
field_high = Q / (sc.epsilon_0 * k1) * 1e-8
assert abs(field_low - V * slope.max() / t * 10) < 1e-5
break_field = 10.0                                # MV/cm, rough for SiO2
break_voltage = break_field * 0.1 * eot * k0 / k_ox

# Silicon response: triangular well, half the surface field
k_si, m_normal, m_plane, valleys = 11.7, 0.92, 0.19, 2
h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18     # eV nm2
airy = -ai_zeros(2)[0]


def well_field(charge):
    return charge / (2 * sc.epsilon_0 * k_si) * 1e-9   # V/nm


def level_unit(charge, mass):
    return (h2m / mass * well_field(charge)**2) ** (1 / 3)


def level_numeric(charge):
    z = np.linspace(0, 12, 2402)[1:-1]
    h = z[1] - z[0]
    hop = h2m / m_normal / h**2
    return eigh_tridiagonal(
        2 * hop + well_field(charge) * z, -hop * np.ones(len(z) - 1),
        select='i', select_range=(0, 0), eigvals_only=True)[0]


E1 = airy[0] * level_unit(Q, m_normal)
assert abs(level_numeric(Q) / E1 - 1) < 1e-4
dE1_dQ = (level_numeric(1.01 * Q) - level_numeric(0.99 * Q)) / (0.02 * Q)
assert abs(dE1_dQ / (2 * E1 / (3 * Q)) - 1) < 1e-3
dos = valleys * m_plane * sc.m_e / (np.pi * sc.hbar**2)   # 1/(J m2)
EF = Q / sc.e / dos / sc.e                               # eV
gap_second = airy[1] * level_unit(Q, m_normal) - E1
gap_other = airy[0] * level_unit(Q, m_plane) - E1
assert EF < min(gap_second, gap_other)
to_eot = k_ox * sc.epsilon_0 / Q * 1e9                   # nm per volt
eot_level = to_eot * 2 * E1 / 3
eot_filling = to_eot * EF
thermal = sc.k * 300 / sc.e

# Tunnelling: rough conduction-band offsets, mass and gate kinetic energy
offset_low, offset_high, m_barrier, gate_kinetic = 3.1, 1.5, 0.4, 5.0


def barrier(y):
    drop = V * np.log(k_linear(y) / k0) / log_ratio
    return offset_low + (offset_high - offset_low) * y - drop - E1


def kappa(y):
    return np.sqrt(m_barrier * barrier(y) / h2m)


assert barrier(1.0) > 0
T_wkb = np.exp(-2 * t * quad(kappa, 0, 1)[0])


# Full scattering solution, carried from the gate back to the silicon
def transmission(n=2000):
    k_gate = np.sqrt(gate_kinetic / h2m)
    k_well = np.sqrt(m_normal * E1 / h2m)
    psi, flux, h = 1.0 + 0j, 1j * k_gate, t / n
    for y in (np.arange(n)[::-1] + 0.5) / n:
        q = kappa(y)
        ch, sh = np.cosh(q * h), np.sinh(q * h)
        psi, flux = (psi * ch - flux * m_barrier / q * sh,
                     flux * ch - psi * q / m_barrier * sh)
    incoming = (psi + flux * m_normal / (1j * k_well)) / 2
    return k_gate / (k_well / m_normal * abs(incoming)**2)


T_full = transmission()
assert 1 / 3 < T_full / T_wkb < 3   # WKB omits a prefactor of order one
momentum = np.sqrt(2 * m_normal * sc.m_e * E1 * sc.e)
attempt = sc.e * well_field(Q) * 1e9 / (2 * momentum)
leak = Q * attempt * T_wkb                              # A/m2
f_cross = leak / V / (2 * np.pi * cap)

print(f"Layer thickness: {t:.1f} nm")
print(f"Permittivity, low and high ends: {k0:.1f}, {k1:.1f}")
print(f"ln(k1/k0): {log_ratio:.5f}")
print(f"EOT, formula: {eot:.5f} nm")
print(f"EOT, differential equation: {eot_solver:.5f} nm")
print(f"EOT, quadrature: {eot_quad:.5f} nm")
print(f"Effective permittivity: {k_eff:.3f}")
print(f"Arithmetic mean permittivity: {k_mean:.2f}")
print(f"EOT from arithmetic mean: {eot_mean:.4f} nm")
print(f"Mean-k error in EOT: {100 * (eot_mean / eot - 1):.1f} %")
print(f"Layer voltage: {V:.2f} V")
print(f"Capacitance per area: {cap * 100:.3f} uF/cm2")
print(f"Charge per area: {Q * 100:.3f} uC/cm2")
print(f"Electron density: {Q / sc.e * 1e-4:.3e} cm^-2")
print(f"Field at low-k face: {field_low:.3f} MV/cm")
print(f"Field at high-k face: {field_high:.3f} MV/cm")
print(f"Permittivity at half voltage: {np.sqrt(k0 * k1):.3f}")
print(f"Depth at half voltage: {u_half * t:.4f} nm")
print(f"EOT, four uniform steps: {eot_steps(4):.4f} nm")
print(f"EOT, k raised by 2 at mid-layer: {eot_bowed(2):.4f} nm")
print(f"EOT, k lowered by 2 at mid-layer: {eot_bowed(-2):.4f} nm")
print(f"Rough SiO2 breakdown field: {break_field:.0f} MV/cm")
print(f"Voltage reaching that field: {break_voltage:.3f} V")
print(f"Silicon permittivity: {k_si:.1f}")
print(f"Silicon masses, normal and in-plane: {m_normal}, {m_plane} m0")
print(f"Field in silicon well: {well_field(Q) * 10:.3f} MV/cm")
print(f"Subband energy E1: {E1:.3f} eV")
print(f"Filling energy EF: {EF:.3f} eV")
print(f"Gap to second subband: {gap_second:.3f} eV")
print(f"Gap to other valleys: {gap_other:.3f} eV")
print(f"Thermal energy at 300 K: {thermal:.4f} eV")
print(f"Added EOT, subband shift: {eot_level:.3f} nm")
print(f"Added EOT, subband filling: {eot_filling:.3f} nm")
print(f"EOT with silicon response: "
      f"{eot + eot_level + eot_filling:.2f} nm")
print(f"Rough band offsets: {offset_low}, {offset_high} eV")
print(f"Rough barrier mass: {m_barrier} m0")
print(f"Rough gate kinetic energy: {gate_kinetic:.1f} eV")
print(f"Transmission, WKB: {T_wkb:.1e}")
print(f"Transmission, full scattering: {T_full:.1e}")
print(f"Attempt frequency: {attempt:.1e} Hz")
print(f"Leakage current, rough: {leak * 1e-4:.0e} A/cm2")
print(f"Leakage-capacitance crossover: {f_cross:.0e} Hz")
print("checks complete")
```

Running it gives:

```
Layer thickness: 1.0 nm
Permittivity, low and high ends: 3.9, 20.0
ln(k1/k0): 1.63476
EOT, formula: 0.39600 nm
EOT, differential equation: 0.39600 nm
EOT, quadrature: 0.39600 nm
Effective permittivity: 9.849
Arithmetic mean permittivity: 11.95
EOT from arithmetic mean: 0.3264 nm
Mean-k error in EOT: -17.6 %
Layer voltage: 0.30 V
Capacitance per area: 8.720 uF/cm2
Charge per area: 2.616 uC/cm2
Electron density: 1.633e+13 cm^-2
Field at low-k face: 7.576 MV/cm
Field at high-k face: 1.477 MV/cm
Permittivity at half voltage: 8.832
Depth at half voltage: 0.3063 nm
EOT, four uniform steps: 0.3871 nm
EOT, k raised by 2 at mid-layer: 0.3515 nm
EOT, k lowered by 2 at mid-layer: 0.4569 nm
Rough SiO2 breakdown field: 10 MV/cm
Voltage reaching that field: 0.396 V
Silicon permittivity: 11.7
Silicon masses, normal and in-plane: 0.92, 0.19 m0
Field in silicon well: 1.263 MV/cm
Subband energy E1: 0.204 eV
Filling energy EF: 0.103 eV
Gap to second subband: 0.152 eV
Gap to other valleys: 0.141 eV
Thermal energy at 300 K: 0.0259 eV
Added EOT, subband shift: 0.179 nm
Added EOT, subband filling: 0.136 nm
EOT with silicon response: 0.71 nm
Rough band offsets: 3.1, 1.5 eV
Rough barrier mass: 0.4 m0
Rough gate kinetic energy: 5.0 eV
Transmission, WKB: 1.4e-04
Transmission, full scattering: 1.9e-04
Attempt frequency: 4.3e+13 Hz
Leakage current, rough: 2e+04 A/cm2
Leakage-capacitance crossover: 1e+09 Hz
checks complete
```
